# How large would the stress of confined, isotropic silicon oxidation be?: a numerical check

```python
# Result under test: if silicon oxidation expanded the volume by R isotropically,
# and the oxide stayed elastically locked in plane to the wafer with a free outer
# face, the compressive in-plane stress would be E/(1-nu) * (R**(1/3) - 1), tens of
# GPa. A measured stress below 1 GPa then means that the net inelastic (stress-free)
# expansion is almost wholly normal to the wafer.
# Symbols: E, nu = Young modulus and Poisson ratio of the oxide; M = E/(1-nu);
# stretch = R**(1/3); p = in-plane inelastic stretch allowed by the measured stress;
# eta = oxide viscosity. Moduli and stresses are in GPa. Material data are rough.
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar

R = 2.27
E, nu = 72.0, 0.17
M_wafer = 180.0
measured = 0.5
film_nm, wafer_um, sample_mm = 100.0, 500.0, 50.0
T_growth, T_room = 1273.0, 293.0
expansion_difference = 3.5e-6
eta_Pa_s = 1e14
lattice_nm, density_g_cm3, molar_mass = 0.5431, 2.20, 60.08

M = E / (1 - nu)
lame = E * nu / ((1 + nu) * (1 - 2 * nu))
shear = E / (2 * (1 + nu))
poisson_factor = 2 * nu / (1 - nu)

# Volume ratio from crystal lattice and glass density
V_si = lattice_nm**3 / 8
V_ox = molar_mass / const.N_A / density_g_cm3 * 1e21
assert abs(V_ox / V_si / R - 1) < 0.01

# Isotropic stretch, from the determinant of the deformation
stretch = R ** (1 / 3)
root = brentq(lambda s: np.linalg.det(np.diag([s, s, s])) - R, 1, 2)
assert abs(root - stretch) < 1e-9
strain_si = stretch - 1
strain_ox = 1 - 1 / stretch
strain_log = np.log(stretch)


def quadratic_energy(strains):
    strains = np.asarray(strains)
    return lame / 2 * strains.sum() ** 2 + shear * (strains**2).sum()


def relaxed_energy(a, b):
    fit = minimize_scalar(lambda c: quadratic_energy([a, b, c]),
                          bracket=(-0.5, 0.5), tol=1e-10)
    return fit.fun


# Linear biaxial stress by differentiating the energy with a free normal face
step = 1e-3
numeric_stress = (relaxed_energy(-strain_si + step, -strain_si)
                  - relaxed_energy(-strain_si - step, -strain_si)) / (2 * step)
headline = M * strain_si
assert abs(-numeric_stress / headline - 1) < 1e-6


# Finite-strain models: energy per stress-free volume, normal stretch relaxed
def log_strain(stretches):
    return np.log(stretches)


def green_strain(stretches):
    return (np.asarray(stretches) ** 2 - 1) / 2


def finite_solution(measure, in_plane):
    def energy(a, c):
        return quadratic_energy(measure(np.array([a, in_plane, c])))
    normal = minimize_scalar(lambda c: energy(in_plane, c), bounds=(0.7, 1.6),
                             method="bounded", options={"xatol": 1e-11}).x
    d = 1e-5
    slope = (energy(in_plane + d, normal) - energy(in_plane - d, normal)) / (2 * d)
    return -slope / (in_plane * normal), normal


stress_log, normal_log = finite_solution(log_strain, 1 / stretch)
stress_green, normal_green = finite_solution(green_strain, 1 / stretch)
h = strain_log
assert abs(normal_log / np.exp(poisson_factor * h) - 1) < 1e-6
assert abs(stress_log / (M * h * np.exp((2 - poisson_factor) * h)) - 1) < 1e-5
g = (1 - stretch**-2) / 2
assert abs(normal_green / np.sqrt(1 + 2 * poisson_factor * g) - 1) < 1e-6
assert abs(stress_green / (M * g / np.sqrt(1 + 2 * poisson_factor * g)) - 1) < 1e-5
assert min(stress_log, stress_green, M * strain_ox) > 20 * measured

# Elastic energy stored per SiO2 unit, strain referred to the free oxide
to_eV = 1e9 * 1e-27 / const.e
energy_unit = M * strain_ox**2 * V_ox * to_eV
energy_numeric = relaxed_energy(-strain_ox, -strain_ox) * V_ox * to_eV
assert abs(energy_unit / energy_numeric - 1) < 1e-6
thermal_energy = const.k * T_growth / const.e


# Two-layer plate: force and moment balance against the thin-film curvature law
def plate(misfit):
    hs, hf = wafer_um * 1e-6, film_nm * 1e-9
    z = np.array([-hs / 2, hs / 2, hs / 2 + hf])
    moduli = np.array([M_wafer, M])
    i0, i1, i2 = [np.diff(z ** (n + 1)) / (n + 1) for n in range(3)]
    # unknowns scaled as midplane strain and curvature times wafer thickness
    matrix = np.array([[moduli @ i0 / hs, moduli @ i1 / hs**2],
                       [moduli @ i1 / hs**2, moduli @ i2 / hs**3]])
    load = M * misfit * np.array([i0[1] / hs, i1[1] / hs**2])
    mid, bend = np.linalg.solve(matrix, load)
    film_strain = misfit - mid - bend * (0.5 + hf / (2 * hs))
    return bend / hs, M * film_strain


def film_curvature(stress):
    return 6 * stress * film_nm * 1e-9 / (M_wafer * (wafer_um * 1e-6) ** 2)


curvature_exact, stress_compliant = plate(strain_si)
assert abs(film_curvature(headline) / curvature_exact - 1) < 1e-3
compliance_loss = 1 - stress_compliant / headline
thin_loss = 4 * M * film_nm * 1e-9 / (M_wafer * wafer_um * 1e-6)
assert abs(compliance_loss / thin_loss - 1) < 0.01


def bow_um(stress):
    return (sample_mm * 1e-3) ** 2 * film_curvature(stress) / 8 * 1e6


# In-plane inelastic stretch that the measured stress allows
p = 1 + measured / M
p_numeric = brentq(lambda s: finite_solution(log_strain, 1 / s)[0] - measured,
                   1.001, 1.02, xtol=1e-9)
assert abs((p - 1) / (p_numeric - 1) - 1) < 0.02
normal_stretch = R / p**2
in_plane_share = 2 * np.log(p) / np.log(R)
assert in_plane_share < 0.05

# Oxide thickness per thickness of silicon consumed
ratio_observed_stress = normal_stretch * (1 + 2 * nu * measured / E)
ratio_check = R / p_numeric**2 * finite_solution(log_strain, 1 / p_numeric)[1]
assert abs(ratio_observed_stress / ratio_check - 1) < 1e-3
ratio_log = stretch * normal_log
ratio_green = stretch * normal_green

# Viscous flow at fixed in-plane size: tensor equations against one decay time
eta = eta_Pa_s * 1e-9
tau = 6 * eta / M


def flow(time, inelastic):
    elastic = -np.array(inelastic)
    elastic[2] = -lame * (elastic[0] + elastic[1]) / (lame + 2 * shear)
    stress = lame * elastic.sum() + 2 * shear * elastic
    return (stress - stress.mean()) / (2 * eta)


start = 0.01
run = solve_ivp(flow, (0, 20 * tau), [start] * 3, t_eval=[tau, 20 * tau],
                rtol=1e-9, atol=1e-13)
assert abs(run.y[0, 0] / start - np.exp(-1)) < 1e-6
assert abs(run.y[2, 1] / start - 3) < 1e-6
time_needed = tau * np.log(headline / measured)

# Thermal mismatch on cooling
thermal_strain = expansion_difference * (T_growth - T_room)
thermal_stress = M * thermal_strain

print("INPUTS (rough typical values)")
print(f"volume ratio R used: {R:.2f}")
print(f"oxide Young modulus: {E:.0f} GPa; Poisson ratio: {nu:.2f}")
print(f"wafer biaxial modulus: {M_wafer:.0f} GPa")
print(f"stress taken as measured: {measured:.1f} GPa")
print(f"film {film_nm:.0f} nm; wafer {wafer_um:.0f} um; sample {sample_mm:.0f} mm")
print(f"growth {T_growth:.0f} K; room {T_room:.0f} K")
print(f"Si lattice constant: {lattice_nm:.4f} nm")
print(f"oxide density: {density_g_cm3:.2f} g/cm3; molar mass {molar_mass:.2f} g/mol")
print(f"mean expansion difference Si - oxide: {expansion_difference:.1e} 1/K")
print(f"oxide viscosity: {eta_Pa_s:.0e} Pa s")
print("VOLUME AND STRAIN")
print(f"volume per Si atom: {V_si:.5f} nm3; per SiO2: {V_ox:.5f} nm3")
print(f"volume ratio from these: {V_ox / V_si:.3f}")
print(f"isotropic linear stretch: {stretch:.4f}")
print(f"strain per silicon length: {strain_si:.4f}")
print(f"logarithmic strain: {strain_log:.4f}")
print(f"strain per free oxide length: {strain_ox:.4f}")
print("CONFINED ISOTROPIC ESTIMATE (compressive)")
print(f"oxide biaxial modulus M: {M:.2f} GPa")
print(f"headline stress: {headline:.1f} GPa")
print(f"same by energy minimisation: {-numeric_stress:.1f} GPa")
print(f"headline / measured: {headline / measured:.0f}")
print(f"linear law, logarithmic strain: {M * strain_log:.1f} GPa")
print(f"linear law, free oxide length: {M * strain_ox:.1f} GPa")
print(f"finite strain, logarithmic model: {stress_log:.1f} GPa")
print(f"finite strain, Green model: {stress_green:.1f} GPa")
print(f"elastic energy per SiO2: {energy_unit:.2f} eV")
print(f"k_B T at growth: {thermal_energy:.3f} eV")
print("WAFER CURVATURE")
print(f"radius at headline stress: {1 / film_curvature(headline):.2f} m")
print(f"radius at measured stress: {1 / film_curvature(measured):.0f} m")
print(f"bow at headline stress: {bow_um(headline):.0f} um")
print(f"bow at measured stress: {bow_um(measured):.1f} um")
print("WHAT THE MEASURED STRESS ALLOWS")
print(f"in-plane inelastic strain p - 1: {p - 1:.5f}")
print(f"same from finite-strain root: {p_numeric - 1:.5f}")
print(f"normal inelastic stretch: {normal_stretch:.3f}")
print(f"in-plane share of ln R: {100 * in_plane_share:.1f} %")
print(f"normal share of ln R: {100 * (1 - in_plane_share):.1f} %")
print(f"oxide/consumed Si thickness, measured stress: {ratio_observed_stress:.3f}")
print(f"same, confined isotropic, log model: {ratio_log:.2f}")
print(f"same, confined isotropic, Green model: {ratio_green:.2f}")
print(f"density / free oxide density, log model: {R / ratio_log:.2f}")
print(f"density / free oxide density, Green model: {R / ratio_green:.2f}")
print("NEGLECTED EFFECTS")
print(f"thermal mismatch strain: {thermal_strain:.5f}")
print(f"thermal mismatch stress: {thermal_stress:.2f} GPa")
print(f"stress lost to wafer compliance: {100 * compliance_loss:.3f} %")
print(f"viscous decay time: {tau / 3600:.1f} h")
print(f"time from headline to measured stress: {time_needed / 3600:.1f} h")
print(f"normal strain after full flow / initial: {run.y[2, 1] / start:.3f}")
print("done: every assertion held")
```

Running it gives:

```
INPUTS (rough typical values)
volume ratio R used: 2.27
oxide Young modulus: 72 GPa; Poisson ratio: 0.17
wafer biaxial modulus: 180 GPa
stress taken as measured: 0.5 GPa
film 100 nm; wafer 500 um; sample 50 mm
growth 1273 K; room 293 K
Si lattice constant: 0.5431 nm
oxide density: 2.20 g/cm3; molar mass 60.08 g/mol
mean expansion difference Si - oxide: 3.5e-06 1/K
oxide viscosity: 1e+14 Pa s
VOLUME AND STRAIN
volume per Si atom: 0.02002 nm3; per SiO2: 0.04535 nm3
volume ratio from these: 2.265
isotropic linear stretch: 1.3142
strain per silicon length: 0.3142
logarithmic strain: 0.2733
strain per free oxide length: 0.2391
CONFINED ISOTROPIC ESTIMATE (compressive)
oxide biaxial modulus M: 86.75 GPa
headline stress: 27.3 GPa
same by energy minimisation: 27.3 GPa
headline / measured: 55
linear law, logarithmic strain: 23.7 GPa
linear law, free oxide length: 20.7 GPa
finite strain, logarithmic model: 36.6 GPa
finite strain, Green model: 16.9 GPa
elastic energy per SiO2: 1.40 eV
k_B T at growth: 0.110 eV
WAFER CURVATURE
radius at headline stress: 2.75 m
radius at measured stress: 150 m
bow at headline stress: 114 um
bow at measured stress: 2.1 um
WHAT THE MEASURED STRESS ALLOWS
in-plane inelastic strain p - 1: 0.00576
same from finite-strain root: 0.00573
normal inelastic stretch: 2.244
in-plane share of ln R: 1.4 %
normal share of ln R: 98.6 %
oxide/consumed Si thickness, measured stress: 2.249
same, confined isotropic, log model: 1.47
same, confined isotropic, Green model: 1.42
density / free oxide density, log model: 1.54
density / free oxide density, Green model: 1.60
NEGLECTED EFFECTS
thermal mismatch strain: 0.00343
thermal mismatch stress: 0.30 GPa
stress lost to wafer compliance: 0.039 %
viscous decay time: 1.9 h
time from headline to measured stress: 7.7 h
normal strain after full flow / initial: 3.000
done: every assertion held
```
